# Transmission zero from a mass-spring resonator on a harmonic chain: a numerical check

```python
"""
Result under test: a mass M hung by a spring K from one atom of a harmonic
chain (masses m, nearest-neighbour springs k) gives transmission
  T = A / (A + (K/m)^2 w^2),  A = (w^2 - wr^2)^2 (wm^2 - w^2),
with wr^2 = K/M and wm^2 = 4k/m. T vanishes exactly at w = wr if wr < wm.
Symbols: w angular frequency, q phase per site, S dynamic stiffness of the
resonator seen by its base, k2 second-neighbour spring, K_next spring from
the resonator to the next atom, Q quality factor of the resonator.
Internal units: stiffness eV/nm^2, mass u, so w^2 is in eV/(nm^2 u).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

# Rough typical values for hBN layers moving along the stacking axis
m, k, spacing = 25.0, 30.0, 0.33
# Chosen model load and temperature
M, K, temperature = 20.0, 20.0, 100.0
# Assumed strengths of neglected effects
k2 = 0.03 * k
quality = 50.0
morse_inverse_length = 15.0   # 1/nm

rate_unit = np.sqrt(const.e / 1e-18 / const.atomic_mass)   # rad/s
mev_unit = const.hbar * rate_unit / const.e * 1e3          # meV
kT = const.k * temperature / const.e                      # eV
wr, wm = np.sqrt(K / M), np.sqrt(4 * k / m)


def cos_phase(w, second=0.0):
    """Cosine of the propagating phase per site at frequency w."""
    c = m * w**2 - 2 * k - 4 * second
    return -c / (k + np.sqrt(k**2 - 4 * second * c))


def scatter(w, spring=K, load=M, second=0.0, K_next=0.0, rigid=0.0):
    """Solve the equations of motion in a window with radiating ends.
    Returns transmitted amplitude, base displacement, load displacement."""
    W = 20
    size = 2 * W + 1
    lam = np.exp(1j * np.arccos(cos_phase(w, second)))
    matrix = np.zeros((size + 1, size + 1), complex)
    source = np.zeros(size + 1, complex)
    for n in range(-W, W + 1):
        row = n + W
        matrix[row, row] += 2 * k + 2 * second - m * w**2
        for step, stiffness in ((1, k), (-1, k), (2, second), (-2, second)):
            j = n + step
            if j > W:
                matrix[row, size - 1] -= stiffness * lam**(j - W)
            elif j < -W:
                back = lam**(-j - W)
                matrix[row, 0] -= stiffness * back
                source[row] += stiffness * (lam**j - lam**(-W) * back)
            else:
                matrix[row, j + W] -= stiffness
    matrix[W, W] -= rigid * w**2
    for site, stiffness in ((W, spring), (W + 1, K_next)):
        matrix[site, site] += stiffness
        matrix[site, size] -= stiffness
        matrix[size, site] -= stiffness
        matrix[size, size] += stiffness
    matrix[size, size] -= load * w**2
    u = np.linalg.solve(matrix, source)
    return u[size - 1] / lam**W, u[W], u[size]


def transmission(w, spring=K, load=M):
    a = (w**2 - spring / load)**2 * (wm**2 - w**2)
    return a / (a + (spring / m)**2 * w**2)


def rigid_transmission(w):
    s = -M * w**2
    return 1 / (1 + s**2 / (m**2 * w**2 * (wm**2 - w**2)))


# Transmission formulas against the equations of motion
for w in np.linspace(0.03, 0.98, 40) * wm:
    assert abs(abs(scatter(w)[0])**2 - transmission(w)) < 1e-9
    t_rigid = scatter(w, spring=0.0, rigid=M)[0]
    assert abs(abs(t_rigid)**2 - rigid_transmission(w)) < 1e-9
    assert abs(t_rigid)**2 > 1e-3

# The zero, the still base and the finite motion of the load
sin_r = np.sqrt(1 - cos_phase(wr)**2)
t_zero, base_zero, load_zero = scatter(wr)
load_amplitude = 2 * k * sin_r / K
assert wr < wm and abs(t_zero) < 1e-11 and abs(base_zero) < 1e-11
assert abs(load_zero - 1j * load_amplitude) < 1e-9

# No zero inside the band when the resonator lies above it
K_high = M * (1.2 * wm)**2
high_grid = np.linspace(0.02, 0.98, 97) * wm
high_min = min(abs(scatter(w, spring=K_high)[0])**2 for w in high_grid)
assert high_min > 1e-3


def half_condition(w):
    return transmission(w) - 0.5


half_low = brentq(half_condition, 0.1 * wr, wr)
half_high = brentq(half_condition, wr, 1.4 * wr)
for w in (half_low, half_high):
    assert abs(abs(scatter(w)[0])**2 - 0.5) < 1e-8


def packet(w_centre):
    """Energy fraction passed by a wave packet, simulated and predicted."""
    count, site, start, width = 1600, 800, 400, 50
    n = np.arange(count)
    q0 = 2 * np.arcsin(w_centre / wm)
    wave = np.exp(-(n - start)**2 / (2 * width**2) + 1j * q0 * n)
    spectrum = np.fft.fft(wave)
    wq = wm * abs(np.sin(np.pi * np.fft.fftfreq(count)))
    u = wave.real.copy()
    velocity = np.fft.ifft(-1j * wq * spectrum).real
    v, v_dot = 0.0, 0.0

    def acceleration():
        a = k / m * (np.roll(u, 1) + np.roll(u, -1) - 2 * u)
        a[site] += K / m * (v - u[site])
        return a, K / M * (u[site] - v)

    def energy(first):
        kinetic = 0.5 * m * np.sum(velocity[first:]**2)
        return kinetic + 0.5 * k * np.sum(np.diff(u[first:])**2)

    total = energy(0)
    dt = 0.1 / np.sqrt(k / m)
    a, a_load = acceleration()
    for _ in range(9000):
        velocity += 0.5 * dt * a
        v_dot += 0.5 * dt * a_load
        u += dt * velocity
        v += dt * v_dot
        a, a_load = acceleration()
        velocity += 0.5 * dt * a
        v_dot += 0.5 * dt * a_load
    weight = abs(spectrum)**2 * wq**2
    predicted = np.sum(weight * transmission(wq)) / np.sum(weight)
    return energy(site + 1) / total, predicted


packet_zero = packet(wr)
packet_half = packet(half_low)
for simulated, predicted in (packet_zero, packet_half):
    # finite time step gives relative energy errors of some 1e-3
    assert abs(simulated - predicted) < 0.02 * predicted


def heat_weight(w):
    """Heat capacity of one mode in units of the Boltzmann constant."""
    x = w * mev_unit * 1e-3 / kT
    return (0.5 * x / np.sinh(0.5 * x))**2 if x > 1e-8 else 1.0


conductance_unit = const.k * rate_unit / (2 * np.pi) * 1e12   # pW/K


def conductance(function):
    value = quad(lambda w: heat_weight(w) * function(w), 0, wm,
                 points=[wr], epsabs=1e-10, limit=200)[0]
    return conductance_unit * value


G_bare = conductance(lambda w: 1.0)
G_load = conductance(transmission)
G_rigid = conductance(rigid_transmission)
nodes, weights = np.polynomial.legendre.leggauss(60)
G_direct = conductance_unit * 0.5 * wm * sum(
    g * heat_weight(w) * abs(scatter(w)[0])**2
    for w, g in zip(0.5 * wm * (nodes + 1), weights))
assert abs(G_direct / G_load - 1) < 1e-4


# Second-neighbour springs: leak at wr and moved zero
def evanescent(w):
    c = cos_phase(w, k2)
    c2 = -k / (2 * k2) - c
    response = 1 / ((2 * k + 8 * k2 * c) * np.sqrt(c2**2 - 1))
    leak = (1 - c**2) / (c2**2 - c**2)
    return response, leak


leak_second = evanescent(wr)[1]
assert abs(abs(scatter(wr, second=k2)[0])**2 / leak_second - 1) < 1e-6
w_second = brentq(lambda w: K * w**2 * evanescent(w)[0] + w**2 - wr**2,
                  0.9 * wr, wr, xtol=1e-14)
assert abs(scatter(w_second, second=k2)[0]) < 1e-9

# Load also touching the next layer
bridge = []
for ratio in (0.1, 1.0):
    K_next = ratio * k
    w_bridge = np.sqrt((K + K_next + K * K_next / k) / M)
    assert w_bridge < wm
    assert abs(scatter(w_bridge, K_next=K_next)[0]) < 1e-10
    leak = abs(scatter(wr, K_next=K_next)[0])**2
    assert leak > 1e-3
    bridge.append((ratio, w_bridge, leak))

# Damper in parallel with the resonator spring
b = K / (2 * k * sin_r)
floor_damped = 1 / ((1 + b * quality)**2 + b**2)
t_damped = scatter(wr, spring=K * (1 - 1j / quality))[0]
assert abs(abs(t_damped)**2 / floor_damped - 1) < 1e-8

# Classical thermal stretch of the resonator spring
stretch = np.sqrt(kT / K)
sites = 9
stiff = np.zeros((sites + 1, sites + 1))
stiff[:sites, :sites] = k * (2 * np.eye(sites) - np.eye(sites, k=1)
                             - np.eye(sites, k=-1))
difference = np.zeros(sites + 1)
difference[4], difference[sites] = 1, -1
stiff += K * np.outer(difference, difference)
mean_square = kT * difference @ np.linalg.solve(stiff, difference)
assert abs(np.sqrt(mean_square) / stretch - 1) < 1e-10

# Morse bond with the same small-amplitude spring, at energy kT
depth = K / (2 * morse_inverse_length**2)
assert kT < depth
w_morse = wr * np.sqrt(1 - kT / depth)
root = np.sqrt(kT / depth)
x_in = -np.log(1 + root) / morse_inverse_length
x_out = -np.log(1 - root) / morse_inverse_length
middle, half = 0.5 * (x_in + x_out), 0.5 * (x_out - x_in)


def time_density(angle):
    x = middle + half * np.sin(angle)
    potential = depth * (1 - np.exp(-morse_inverse_length * x))**2
    return half * np.cos(angle) / np.sqrt(2 * (kT - potential) / M)


period = 2 * quad(time_density, -np.pi / 2, np.pi / 2, epsabs=1e-9)[0]
assert abs(2 * np.pi / period / w_morse - 1) < 1e-5

print("INPUTS")
print(f"layer mass per cell m (rough): {m:.0f} u")
print(f"interlayer spring k (rough): {k:.0f} eV/nm^2")
print(f"layer spacing (rough): {spacing:.2f} nm")
print(f"load mass M: {M:.0f} u")
print(f"load spring K: {K:.0f} eV/nm^2")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT*1e3:.2f} meV")
print("BAND AND ZERO")
speed = spacing * 1e-9 * np.sqrt(k / m) * rate_unit / 1e3
print(f"long-wave sound speed: {speed:.2f} km/s")
print(f"band top: {wm*mev_unit:.2f} meV")
print(f"zero (fixed-base frequency): {wr*mev_unit:.3f} meV")
print(f"zero as frequency: {wr*rate_unit/(2*np.pi)/1e12:.3f} THz")
print(f"zero / band top: {wr/wm:.4f}")
print(f"cos q at zero: {cos_phase(wr):.4f}")
print(f"sin q at zero: {sin_r:.4f}")
print(f"load amplitude / incident amplitude: {load_amplitude:.3f}")
print(f"solved |t| at zero: {abs(t_zero):.1e}")
print(f"lower half-transmission point: {half_low*mev_unit:.2f} meV")
print(f"upper half-transmission point: {half_high*mev_unit:.2f} meV")
for factor in (0.5, 0.9, 1.1, 1.5, 2.0):
    print(f"T at {factor:.1f} x zero: {transmission(factor*wr):.4f}")
print(f"smallest T on grid, resonator at 1.2 band top: {high_min:.4f}")
print("WAVE PACKETS: energy fraction passed, simulated / formula")
print(f"centred on zero: {packet_zero[0]:.5f} / {packet_zero[1]:.5f}")
print(f"centred on lower half point: {packet_half[0]:.4f}"
      f" / {packet_half[1]:.4f}")
print("CONDUCTANCE OF ONE CHANNEL")
print(f"bare chain: {G_bare:.2f} pW/K")
print(f"with resonator: {G_load:.2f} pW/K")
print(f"same mass fixed rigidly: {G_rigid:.2f} pW/K")
print(f"resonator / bare: {G_load/G_bare:.3f}")
print(f"rigid / bare: {G_rigid/G_bare:.3f}")
print("NEGLECTED EFFECTS")
print(f"assumed second-layer spring k2/k: {k2/k:.2f}")
print(f"  T at old zero: {leak_second:.2e}")
print(f"  moved zero: {w_second*mev_unit:.3f} meV")
for ratio, w_bridge, leak in bridge:
    print(f"assumed load to next layer K'/k: {ratio:.1f}")
    print(f"  moved zero: {w_bridge*mev_unit:.2f} meV")
    print(f"  T at old zero: {leak:.4f}")
print(f"assumed quality factor Q: {quality:.0f}")
print(f"  b = K/(2k sin q): {b:.4f}")
print(f"  T left at zero: {floor_damped:.2e}")
print(f"rms thermal stretch of load spring: {stretch:.4f} nm")
print(f"assumed Morse inverse length: {morse_inverse_length:.0f} 1/nm")
print(f"  Morse depth: {depth*1e3:.1f} meV")
print(f"  load frequency at energy kT: {w_morse*mev_unit:.2f} meV")
print("checks complete")
```

Running it gives:

```
INPUTS
layer mass per cell m (rough): 25 u
interlayer spring k (rough): 30 eV/nm^2
layer spacing (rough): 0.33 nm
load mass M: 20 u
load spring K: 20 eV/nm^2
temperature: 100 K
thermal energy kT: 8.62 meV
BAND AND ZERO
long-wave sound speed: 3.55 km/s
band top: 14.17 meV
zero (fixed-base frequency): 6.465 meV
zero as frequency: 1.563 THz
zero / band top: 0.4564
cos q at zero: 0.5833
sin q at zero: 0.8122
load amplitude / incident amplitude: 2.437
solved |t| at zero: 2.8e-16
lower half-transmission point: 5.32 meV
upper half-transmission point: 8.06 meV
T at 0.5 x zero: 0.9412
T at 0.9 x zero: 0.2174
T at 1.1 x zero: 0.1697
T at 1.5 x zero: 0.7345
T at 2.0 x zero: 0.7377
smallest T on grid, resonator at 1.2 band top: 0.0071
WAVE PACKETS: energy fraction passed, simulated / formula
centred on zero: 0.00445 / 0.00445
centred on lower half point: 0.4969 / 0.4969
CONDUCTANCE OF ONE CHANNEL
bare chain: 44.01 pW/K
with resonator: 30.26 pW/K
same mass fixed rigidly: 32.64 pW/K
resonator / bare: 0.688
rigid / bare: 0.742
NEGLECTED EFFECTS
assumed second-layer spring k2/k: 0.03
  T at old zero: 2.06e-03
  moved zero: 6.408 meV
assumed load to next layer K'/k: 0.1
  moved zero: 7.23 meV
  T at old zero: 0.2249
assumed load to next layer K'/k: 1.0
  moved zero: 12.10 meV
  T at old zero: 0.7273
assumed quality factor Q: 50
  b = K/(2k sin q): 0.4104
  T left at zero: 2.16e-03
rms thermal stretch of load spring: 0.0208 nm
assumed Morse inverse length: 15 1/nm
  Morse depth: 44.4 meV
  load frequency at energy kT: 5.80 meV
checks complete
```
